# Why Hydrogen Raises Mg Solubility and Suppresses Nitrogen Vacancies in GaN: a numerical check

```python
"""Hydrogen, acceptor solubility and native donors in a GaN:Mg model.

Result under test: at fixed chemical potentials, adding H+ raises the Fermi
level E_F, so Mg- increases while nitrogen vacancies V+ and V3+ decrease.
With x = exp(E_F/kT), each density is K*x**(-charge), and neutrality gives
x^2 = [A + sqrt(A^2 + 12*B*K_V3)]/(2B), A = K_p+K_H+K_V1, B = K_Mg+K_n.
K is a prefactor of the dilute law, not an actual density at E_F = 0.
E_F is measured from the valence-band top.
Energies are in eV, densities in cm^-3. All material parameters are round
model choices. Mg0 and Mg-H pairs are neutral and are counted separately.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

KB = const.k / const.e
T_GROW, T_COLD = 1300.0, 300.0
KT, KT_COLD = KB * T_GROW, KB * T_COLD
SITES = 4.4e22
GAP, MASS_H, MASS_E = 3.0, 1.5, 0.2
ENERGY = {"Mg": 1.8, "H": -0.2, "V1": 0.4, "V3": -1.0}
CHARGE = {"Mg": -1, "H": 1, "V1": 1, "V3": 3, "p": 1, "n": -1}
LEVEL_A, DEGENERACY, BINDING = 0.2, 4.0, 0.7


def band_density(mass, temperature):
    """Effective density of states of a parabolic band, cm^-3."""
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * temperature
                   / const.h**2) ** 1.5


def prefactors(energy, hydrogen=1.0):
    """Dilute-law prefactors K; hydrogen scales the H activity."""
    K = {s: SITES * np.exp(-e / KT) for s, e in energy.items()}
    K["H"] *= hydrogen
    K["p"] = band_density(MASS_H, T_GROW)
    K["n"] = band_density(MASS_E, T_GROW) * np.exp(-GAP / KT)
    return K


def densities(K, fermi):
    return {s: K[s] * np.exp(-q * fermi / KT) for s, q in CHARGE.items()}


def fermi_root(K, fixed_donor=0.0):
    """Numerical root of the full neutrality condition."""
    def charge(fermi):
        c = densities(K, fermi)
        return fixed_donor + sum(CHARGE[s] * c[s] for s in c)
    return brentq(charge, -5.0, 8.0, xtol=1e-13, rtol=1e-13)


def fermi_closed(K):
    A = K["p"] + K["H"] + K["V1"]
    B = K["Mg"] + K["n"]
    return 0.5 * KT * np.log((A + np.sqrt(A*A + 12*B*K["V3"])) / (2*B))


def neutral_box(K, volume, reference, kmax=3000):
    """Mean densities from a sum over exactly neutral integer counts.

    The reference energy multiplies all neutral states by the same factor.
    It only keeps the floating-point weights in range.
    """
    weights = {}
    for s, q in CHARGE.items():
        if K[s] == 0:
            continue
        step = abs(q)
        k = np.arange(1, kmax // step + 1)
        ratio = K[s] * np.exp(-q * reference / KT) * volume / k
        if s not in ("p", "n"):
            ratio = ratio * (1 - (k - 1) / (SITES * volume))
        logs = np.concatenate(([0.0], np.cumsum(np.log(ratio))))
        logs -= logs.max()
        w = np.zeros(kmax + 1)
        w[::step] = np.where(logs > -270, np.exp(np.maximum(logs, -270)), 0)
        weights[s] = w

    def partition(marked=None):
        side = {1: np.array([1.0]), -1: np.array([1.0])}
        for s, w in weights.items():
            q = CHARGE[s]
            if s == marked:
                w = w * np.arange(kmax + 1) / abs(q)
            sign = 1 if q > 0 else -1
            result = np.convolve(side[sign], w)[:kmax + 1]
            result[result < 1e-120 * result.max()] = 0
            side[sign] = result
        return side[1] @ side[-1]

    norm = partition()
    return {s: partition(s) / norm / volume for s in weights}


def bound_mean(hosts, partners, bound_weight, free_states):
    """Mean number of bound partners from an explicit closed-box sum."""
    k = np.arange(1, min(hosts, partners) + 1, dtype=float)
    ratio = ((hosts - k + 1) / k * bound_weight
             * (partners - k + 1) / free_states)
    logs = np.concatenate(([0.0], np.cumsum(np.log(ratio))))
    w = np.exp(logs - logs.max())
    return np.arange(len(w)) @ w / w.sum()


def cold_state(mg, vacancies, donor=0.0):
    """E_F and hole density at 300 K for frozen defect totals."""
    nv = band_density(MASS_H, T_COLD)
    nc = band_density(MASS_E, T_COLD)
    level_v = (ENERGY["V1"] - ENERGY["V3"]) / 2

    def charge(ef):
        holes = nv * np.exp(-ef / KT_COLD)
        electrons = nc * np.exp((ef - GAP) / KT_COLD)
        ionized = mg / (1 + DEGENERACY * np.exp((LEVEL_A-ef) / KT_COLD))
        q_v = 1 + 2 / (1 + np.exp(2 * (ef - level_v) / KT_COLD))
        return holes + q_v * vacancies + donor - electrons - ionized
    ef = brentq(charge, 0.0, GAP, xtol=1e-14)
    return ef, nv * np.exp(-ef / KT_COLD)


# Growth with and without hydrogen.
K0, KH = prefactors(ENERGY, 0.0), prefactors(ENERGY)
ef0, efh = fermi_closed(K0), fermi_closed(KH)
c0, ch = densities(K0, ef0), densities(KH, efh)
for K, ef in ((K0, ef0), (KH, efh)):
    assert abs(fermi_root(K) - ef) < 1e-9

# Integer counting has no Fermi level; finite counts leave O(1/count) errors.
box_error = 0.0
for K, c, volume, reference in ((K0, c0, 5e-16, 0.75),
                                (KH, ch, 6e-17, 1.00)):
    for s, value in neutral_box(K, volume, reference).items():
        box_error = max(box_error, abs(value / c[s] - 1))
assert box_error < 5e-3

# Hole density from Fermi occupation of a parabolic band.
eta = ef0 / KT
integral = quad(lambda t: np.sqrt(t) / (1 + np.exp(t + eta)), 0, 60)[0]
holes_quad = 4e-6 * np.pi * (2 * MASS_H * const.m_e * const.k * T_GROW
                             / const.h**2) ** 1.5 * integral
assert abs(holes_quad / c0["p"] - 1) < 1e-3

# Linear response from finite differences of numerical roots.
step = 1e-3
Kp, Km = prefactors(ENERGY, np.exp(step)), prefactors(ENERGY, np.exp(-step))
cp, cm = densities(Kp, fermi_root(Kp)), densities(Km, fermi_root(Km))
stiffness = sum(CHARGE[s]**2 * ch[s] for s in ch)
response = ch["H"] / stiffness
for s, factor in (("Mg", 1), ("V1", -1), ("V3", -3)):
    slope = np.log(cp[s] / cm[s]) / (2 * step)
    assert abs(slope - factor * response) < 1e-5

# The direction must survive changes of every formation energy.
rng = np.random.default_rng(4)
for trial in range(100):
    energy = {s: e + rng.uniform(-0.6, 0.6) for s, e in ENERGY.items()}
    Ka, Kb = prefactors(energy, 0.0), prefactors(energy)
    ca, cb = (densities(K, fermi_root(K)) for K in (Ka, Kb))
    assert cb["Mg"] > ca["Mg"]
    assert cb["V1"] < ca["V1"] and cb["V3"] < ca["V3"]

# Neutral acceptors and pairs, checked by closed-box counting.
mg_neutral = DEGENERACY * KH["Mg"] * np.exp(LEVEL_A / KT)
pairs = KH["Mg"] * KH["H"] * np.exp(BINDING / KT) / SITES
volume = 1e-14
count = bound_mean(round((c0["Mg"] + mg_neutral) * volume),
                   round((c0["p"] + mg_neutral) * volume),
                   DEGENERACY * np.exp(LEVEL_A / KT), K0["p"] * volume)
assert abs(count / volume / mg_neutral - 1) < 3e-3
count = bound_mean(round((ch["Mg"] + pairs) * volume),
                   round((ch["H"] + pairs) * volume),
                   np.exp(BINDING / KT), SITES * volume)
assert abs(count / volume / pairs - 1) < 3e-3

# Freeze Mg and vacancies, remove hydrogen, and cool.
mg0 = c0["Mg"] + mg_neutral
mgh = ch["Mg"] + mg_neutral + pairs
v0, vh = c0["V1"] + c0["V3"], ch["V1"] + ch["V3"]
net0, neth = mg0 - 3 * v0, mgh - 3 * vh
for c, net, pair in ((c0, net0, 0.0), (ch, neth, pairs)):
    balance = c["p"] + mg_neutral - c["n"] - 2*c["V1"] + c["H"] + pair
    assert abs(balance - net) < 1e-8 * (c["Mg"] + pair)
cold0, p0 = cold_state(mg0, v0)
coldh, ph = cold_state(mgh, vh)
mass_action = (band_density(MASS_H, T_COLD) / DEGENERACY
               * np.exp(-LEVEL_A / KT_COLD))
b = 3 * vh + mass_action
p_formula = (-b + np.sqrt(b*b + 4 * mass_action * neth)) / 2
assert neth > 0 and abs(p_formula / ph - 1) < 1e-5

# Control: the same donor charge during growth, but the donor stays behind.
ef_control = fermi_root(K0, fixed_donor=ch["H"])
cc = densities(K0, ef_control)
mgc, vc = cc["Mg"] + mg_neutral, cc["V1"] + cc["V3"]
netc = mgc - 3 * vc - ch["H"]
coldc, pc = cold_state(mgc, vc, ch["H"])
assert cc["Mg"] > 5 * c0["Mg"]
assert p0 < 1e-3 * ph and pc < 1e-3 * ph

# Undoped reference without hydrogen.
Ku = dict(K0)
Ku["Mg"] = 0.0
ef_undoped = fermi_root(Ku)
assert ef0 < efh < ef_undoped

print(f"Growth T = {T_GROW:.0f} K; kT = {KT:.5f} eV")
print(f"Sites N = {SITES:.2e} cm^-3; gap = {GAP:.2f} eV")
print(f"Band masses: hole {MASS_H:.1f}, electron {MASS_E:.1f} m_e")
for s, label in (("Mg", "Mg-"), ("H", "H+"), ("V1", "V+"), ("V3", "V3+")):
    print(f"{label}: E(0) = {ENERGY[s]:.2f} eV; K = {KH[s]:.4e} cm^-3")
print(f"K_p = {KH['p']:.4e} cm^-3; K_n = {KH['n']:.4e} cm^-3")
print(f"Acceptor level = {LEVEL_A:.2f} eV; degeneracy = {DEGENERACY:.0f}")
print(f"Mg-H binding energy = {BINDING:.2f} eV")
print(f"E_F undoped, no H = {ef_undoped:.4f} eV")
print(f"E_F with Mg, no H = {ef0:.4f} eV; x = {np.exp(ef0/KT):.2f}")
print(f"E_F with Mg and H = {efh:.4f} eV; x = {np.exp(efh/KT):.2f}")
print(f"Fermi-level rise from H = {efh-ef0:.4f} eV")
print("Growth densities in cm^-3: without H, with H")
for s, label in (("Mg", "Mg-"), ("H", "H+"), ("V1", "V+"),
                 ("V3", "V3+"), ("p", "holes"), ("n", "electrons")):
    print(f"  {label}: {c0[s]:.4e}, {ch[s]:.4e}")
print(f"Mg- gain = {ch['Mg']/c0['Mg']:.3f} (ratio)")
print(f"V+ reduction = {c0['V1']/ch['V1']:.3f} (ratio)")
print(f"V3+ reduction = {c0['V3']/ch['V3']:.1f} (ratio)")
print(f"Total vacancy reduction = {v0/vh:.2f} (ratio)")
print(f"Neutral Mg0, both cases = {mg_neutral:.4e} cm^-3")
print(f"Mg-H pairs, with H = {pairs:.4e} cm^-3")
print(f"Total Mg: no H {mg0:.4e}, with H {mgh:.4e} cm^-3")
print(f"Total Mg gain = {mgh/mg0:.3f} (ratio)")
print(f"Gain without pairs = {(mgh-pairs)/mg0:.3f} (ratio)")
print(f"Total V: no H {v0:.4e}, with H {vh:.4e} cm^-3")
print(f"S with H = {stiffness:.4e} cm^-3; [H+]/S = {response:.4f}")
print(f"Pressure exponent of Mg- = {response/2:.4f}")
print("Relative H2 pressure: E_F (eV), Mg-, V+, V3+ (cm^-3)")
for pressure in (1e-6, 1e-4, 1e-2, 1.0):
    K = prefactors(ENERGY, np.sqrt(pressure))
    ef = fermi_closed(K)
    assert abs(ef - fermi_root(K)) < 1e-9
    c = densities(K, ef)
    print(f"  {pressure:.0e}: {ef:.4f}, {c['Mg']:.3e}, "
          f"{c['V1']:.3e}, {c['V3']:.3e}")
print(f"After H removal, T = {T_COLD:.0f} K; kT = {KT_COLD:.5f} eV")
print(f"V (3+/+) level = {(ENERGY['V1']-ENERGY['V3'])/2:.2f} eV")
print("Frozen samples: N_net (cm^-3), E_F (eV), holes (cm^-3)")
print(f"  grown without H: {net0:.4e}, {cold0:.4f}, {p0:.3e}")
print(f"  grown with H: {neth:.4e}, {coldh:.4f}, {ph:.3e}")
print(f"  donor retained: {netc:.4e}, {coldc:.4f}, {pc:.3e}")
print(f"Retained-donor growth: Mg- = {cc['Mg']:.4e} cm^-3")
print(f"Largest neutral-box deviation = {100*box_error:.3f} percent")
print("every check passed")
```

Running it gives:

```
Growth T = 1300 K; kT = 0.11203 eV
Sites N = 4.40e+22 cm^-3; gap = 3.00 eV
Band masses: hole 1.5, electron 0.2 m_e
Mg-: E(0) = 1.80 eV; K = 4.6270e+15 cm^-3
H+: E(0) = -0.20 eV; K = 2.6230e+23 cm^-3
V+: E(0) = 0.40 eV; K = 1.2381e+21 cm^-3
V3+: E(0) = -1.00 eV; K = 3.3129e+26 cm^-3
K_p = 4.1586e+20 cm^-3; K_n = 4.7434e+07 cm^-3
Acceptor level = 0.20 eV; degeneracy = 4
Mg-H binding energy = 0.70 eV
E_F undoped, no H = 1.7466 eV
E_F with Mg, no H = 0.7519 eV; x = 821.86
E_F with Mg and H = 1.0004 eV; x = 7553.21
Fermi-level rise from H = 0.2485 eV
Growth densities in cm^-3: without H, with H
  Mg-: 3.8027e+18, 3.4949e+19
  H+: 0.0000e+00, 3.4727e+19
  V+: 1.5064e+18, 1.6392e+17
  V3+: 5.9677e+17, 7.6879e+14
  holes: 5.0599e+17, 5.5057e+16
  electrons: 3.8984e+10, 3.5828e+11
Mg- gain = 9.190 (ratio)
V+ reduction = 9.190 (ratio)
V3+ reduction = 776.2 (ratio)
Total vacancy reduction = 12.77 (ratio)
Neutral Mg0, both cases = 1.1033e+17 cm^-3
Mg-H pairs, with H = 1.4268e+19 cm^-3
Total Mg: no H 3.9131e+18, with H 4.9327e+19 cm^-3
Total Mg gain = 12.606 (ratio)
Gain without pairs = 8.959 (ratio)
Total V: no H 2.1032e+18, with H 1.6468e+17 cm^-3
S with H = 6.9902e+19 cm^-3; [H+]/S = 0.4968
Pressure exponent of Mg- = 0.2484
Relative H2 pressure: E_F (eV), Mg-, V+, V3+ (cm^-3)
  1e-06: 0.7550, 3.912e+18, 1.465e+18, 5.483e+17
  1e-04: 0.7800, 4.890e+18, 1.172e+18, 2.807e+17
  1e-02: 0.8748, 1.139e+19, 5.029e+17, 2.220e+16
  1e+00: 1.0004, 3.495e+19, 1.639e+17, 7.688e+14
After H removal, T = 300 K; kT = 0.02585 eV
V (3+/+) level = 0.70 eV
Frozen samples: N_net (cm^-3), E_F (eV), holes (cm^-3)
  grown without H: -2.3966e+18, 0.7036, 6.970e+07
  grown with H: 4.8833e+19, 0.1297, 3.055e+17
  donor retained: -1.6244e+17, 0.6996, 8.131e+07
Retained-donor growth: Mg- = 3.4949e+19 cm^-3
Largest neutral-box deviation = 0.109 percent
every check passed
```
